# The Schwinger term from the positivity of the current spectral function

**Q.** I am told that the equal-time commutator of the charge density with the current density cannot vanish. For the Dirac field I can compute it in two lines from the canonical anticommutators, and I get zero. Is my algebra wrong?

**A.** Let us write it out with the conventions fixed. We use atomic units, $\hbar=m_e=1$, keep the speed of light $c$ explicit, and work in $d$ space dimensions. Charge is counted in units of the particle's charge, so $\rho=\psi^\dagger\psi$ and $j^k=c\,\psi^\dagger\alpha^k\psi$. Every result below is bilinear in the current, so the sign of the charge drops out. Normal ordering subtracts numbers, which do not change a commutator.

For fermion modes with $\{a_i,a_j^\dagger\}=\delta_{ij}$ and $\{a_i,a_j\}=0$, the identity $[AB,C]=A\{B,C\}-\{A,C\}B$ gives $[a_i^\dagger a_j,a_k^\dagger]=\delta_{jk}a_i^\dagger$ and $[a_i^\dagger a_j,a_l]=-\delta_{il}a_j$. With $[X,CD]=[X,C]D+C[X,D]$ this becomes

$$[a_i^\dagger a_j,a_k^\dagger a_l]=\delta_{jk}\,a_i^\dagger a_l-\delta_{il}\,a_k^\dagger a_j .\tag{1}$$

Letting the labels run over position and spinor index, with $\{\psi_a(\mathbf x),\psi_b^\dagger(\mathbf y)\}=\delta_{ab}\delta(\mathbf x-\mathbf y)$,

$$[\rho(\mathbf x),j^k(\mathbf y)]=c\,\delta(\mathbf x-\mathbf y)\left[\psi^\dagger(\mathbf x)\alpha^k\psi(\mathbf y)-\psi^\dagger(\mathbf y)\alpha^k\psi(\mathbf x)\right].\tag{2}$$

Your last step sets $\mathbf x=\mathbf y$ in the bracket because of the delta function, and the bracket then vanishes. Up to (2) the algebra is formally correct. The last step assumes that $\psi^\dagger(\mathbf x)\alpha^k\psi(\mathbf y)$ has a finite limit as the points meet, and that assumption has not been checked.

**Q.** An unchecked step is not a wrong step. What independent reason is there to distrust the zero?

**A.** It conflicts with the existence of a ground state. Assume three things: the states have positive norm; there is a unique vacuum with $H|0\rangle=0$ and $E_n>0$ for all other eigenstates; and the Hermitian densities obey $\partial_t\rho+\nabla\cdot\mathbf j=0$. Take a real smooth function $f$ that vanishes at infinity and set $Q_f=\int f\rho\,d^dx$. The Heisenberg equation, continuity and one integration by parts give

$$i[H,Q_f]=\int f\,\partial_t\rho=-\int f\,\nabla\cdot\mathbf j=\int\nabla f\cdot\mathbf j\equiv J_f .$$

So $[H,Q_f]=-iJ_f$ and $[Q_f,[H,Q_f]]=-i[Q_f,J_f]$. The double commutator expands to $Q_fHQ_f-Q_fQ_fH-HQ_fQ_f+Q_fHQ_f$. In the vacuum the two middle terms vanish because $H|0\rangle=0$ and $\langle0|H=0$. Inserting eigenstates of $H$ in the remaining terms,

$$-i\langle0|[Q_f,J_f]|0\rangle=2\sum_nE_n\,|\langle n|Q_f|0\rangle|^2\ \ge 0 .\tag{3}$$

No term on the right is negative, so the sum vanishes only if $\langle n|Q_f|0\rangle=0$ for every excited state, that is, only if $Q_f|0\rangle$ is a multiple of $|0\rangle$. If $[\rho,j^k]$ were zero, this would hold for every $f$: the charge in any region would have no vacuum fluctuation.

**Q.** Perhaps it has none. The total charge annihilates the vacuum.

**A.** The total charge is the case $f=$ const, for which $J_f=0$ and (3) reads $0=0$. For any other $f$ the free Dirac field has fluctuations, and they can be computed. In a box of volume $\Omega$, a bookkeeping device removed at the end, write $\psi(\mathbf x)=\Omega^{-1/2}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf x}\psi_{\mathbf k}$ and $\rho_{\mathbf q}=\int e^{-i\mathbf q\cdot\mathbf x}\rho\,d^dx$. The integral over $\mathbf x$ fixes the momenta:

$$\rho_{\mathbf q}=\sum_{\mathbf k}\psi^\dagger_{\mathbf k}\psi_{\mathbf k+\mathbf q},\qquad \mathbf j_{\mathbf q}=\sum_{\mathbf k}\psi^\dagger_{\mathbf k}\,c\boldsymbol\alpha\,\psi_{\mathbf k+\mathbf q},\qquad\rho_{\mathbf q}^\dagger=\rho_{-\mathbf q}.$$

The operator $\rho_{\mathbf q}^\dagger$ adds momentum $\mathbf q$. The Hamiltonian is $\sum_{\mathbf k}\psi_{\mathbf k}^\dagger h_{\mathbf k}\psi_{\mathbf k}$ plus a constant, with $h_{\mathbf k}=c\boldsymbol\alpha\cdot\mathbf k+M\gamma^0$ and $M=mc^2$. The matrices $\alpha^k,\gamma^0$ are traceless, square to one and anticommute with each other. They have $N=4$ rows for $d=3$ and $N=2$ rows for $d=1$, where $\alpha=\sigma_z$, $\gamma^0=\sigma_x$. Then $h_{\mathbf k}^2=E_{\mathbf k}^2=c^2k^2+M^2$, and $P_\pm(\mathbf k)=\tfrac12(1\pm h_{\mathbf k}/E_{\mathbf k})$ project on the positive and negative levels, of which there are $g=N/2$ each. The vacuum has all negative levels filled.

For $\mathbf q\ne0$, $\rho_{\mathbf q}^\dagger=\sum\psi^\dagger_{\mathbf k+\mathbf q}\psi_{\mathbf k}$ acting on the vacuum empties a negative level $w$ at $\mathbf k$ and fills a positive level $u$ at $\mathbf k'=\mathbf k+\mathbf q$, with amplitude $u^\dagger w$ and excitation energy $E+E'$, where $E=E_{\mathbf k}$, $E'=E_{\mathbf k'}$. Transitions between two negative levels are blocked by the exclusion principle. Summing $|u^\dagger w|^2$ over the $g^2$ choices of levels gives a trace. The terms linear in $h$ are traceless and ${\rm Tr}\,h'h=N(c^2\mathbf k\cdot\mathbf k'+M^2)$, so

$${\rm Tr}[P_+(\mathbf k')P_-(\mathbf k)]=\tfrac14{\rm Tr}\left[\left(1+\frac{h'}{E'}\right)\left(1-\frac hE\right)\right]=\frac g2\left(1-\frac{c^2\mathbf k\cdot\mathbf k'+M^2}{EE'}\right).\tag{4}$$

The fraction is the cosine of the angle between the vectors $(c\mathbf k,M)$ and $(c\mathbf k',M)$. For $M\neq0$ they share their last component, so they are parallel only when $\mathbf k=\mathbf k'$. Hence (4) is strictly positive for $\mathbf q\neq0$, the right side of (3) is positive, and the commutator cannot be zero.

**Q.** Then (3) says only that something is nonzero. What is the form of the commutator, and what fixes its size?

**A.** Lorentz covariance fixes the form and reduces the size to one integral. Add the assumptions that the vacuum is Poincaré invariant, that $J^\mu=(c\rho,\mathbf j)$ is a four-vector, and, for $d<3$, that the theory is symmetric under reflection. Define

$$W^{\mu\nu}(\mathbf q,\omega)=\frac1\Omega\sum_n\langle0|J^\mu_{\mathbf q}|n\rangle\langle n|J^{\nu\,\dagger}_{\mathbf q}|0\rangle\,\delta(\omega-E_n).\tag{5}$$

This is a tensor. Translation invariance gives $\langle0|J^\mu(\mathbf x,t)|n\rangle=e^{-iE_nt+i\mathbf P_n\cdot\mathbf x}\langle0|J^\mu(0)|n\rangle$, so $\langle0|J^\mu_{\mathbf q}|n\rangle=\Omega\,\delta_{\mathbf q,\mathbf P_n}\langle0|J^\mu(0)|n\rangle$. Integrating the same phases over space and time gives $\Omega\,\delta_{\mathbf q,\mathbf P_n}\,2\pi\delta(\omega-E_n)$, and therefore

$$W^{\mu\nu}=\frac1{2\pi}\int dt\,d^dx\;e^{i\omega t-i\mathbf q\cdot\mathbf x}\langle0|J^\mu(\mathbf x,t)J^\nu(0)|0\rangle .$$

With $x^\mu=(ct,\mathbf x)$, $q^\mu=(\omega/c,\mathbf q)$ and metric $g^{\mu\nu}={\rm diag}(+,-,\dots,-)$, the phase is $q_\mu x^\mu$ and the measure is invariant. So $W^{\mu\nu}$ is a tensor function of $q^\mu$ alone. The vacuum does not contribute as an intermediate state, since an invariant vacuum has $\langle J^\mu\rangle=0$. The other states lie at $\omega>0$ and $s\ge0$, where

$$s=\omega^2-c^2q^2=c^2q_\mu q^\mu$$

is the squared invariant energy. A state with $s<0$ could be boosted to negative energy, which is excluded. The tensors that can be built from one vector are $g^{\mu\nu}$ and $q^\mu q^\nu$. In $d=3$ the antisymmetric symbol needs two more vectors and gives zero with one. In $d=1,2$ it could appear, and reflection symmetry removes it. Thus $W^{\mu\nu}=A(s)g^{\mu\nu}+B(s)q^\mu q^\nu$.

Continuity in Fourier form reads $i[H,\rho_{\mathbf q}]=-\int e^{-i\mathbf q\cdot\mathbf x}\nabla\cdot\mathbf j=\int(\nabla e^{-i\mathbf q\cdot\mathbf x})\cdot\mathbf j=-i\,\mathbf q\cdot\mathbf j_{\mathbf q}$, that is

$$[H,\rho_{\mathbf q}]=-\mathbf q\cdot\mathbf j_{\mathbf q}.\tag{6}$$

Between $\langle0|$ and $|n\rangle$ the left side is $-E_n\langle0|\rho_{\mathbf q}|n\rangle$, so $E_n\langle0|\rho_{\mathbf q}|n\rangle=\mathbf q\cdot\langle0|\mathbf j_{\mathbf q}|n\rangle$. In (5) this is $(\omega/c)W^{0\nu}-q^kW^{k\nu}=q_\mu W^{\mu\nu}=0$, which gives $Aq^\nu+B(s/c^2)q^\nu=0$ and $A=-sB/c^2$. Writing $B=c^2\sigma$,

$$W^{\mu\nu}=\left(c^2q^\mu q^\nu-s\,g^{\mu\nu}\right)\sigma(s).$$

The components, after removing a factor $c$ for each time index, are

$$S_{\rho\rho}=\frac{\omega^2-s}{c^2}\sigma=q^2\sigma,\qquad S_{\rho j^k}=S_{j^k\rho}=\omega q^k\sigma,\qquad S_{j^kj^l}=(c^2q^kq^l+s\,\delta^{kl})\sigma .\tag{7}$$

By (5), $S_{\rho\rho}$ is a sum of squared moduli, so $\sigma\ge0$. It is a positive measure in $s$ and may contain delta functions, including one at $s=0$. If $\sigma=0$, all diagonal components $W^{\mu\mu}$ vanish, which means that every $J^{\mu\dagger}_{\mathbf q}|0\rangle$ has zero norm.

Now insert states into the commutator, using $j^k_{-\mathbf q}=j^{k\dagger}_{\mathbf q}$ in the first term and $\rho_{\mathbf q}=\rho^\dagger_{-\mathbf q}$ in the second:

$$\langle[\rho_{\mathbf q},j^k_{-\mathbf q}]\rangle=\Omega\int_0^\infty d\omega\left[S_{\rho j^k}(\mathbf q,\omega)-S_{j^k\rho}(-\mathbf q,\omega)\right]=2\Omega\,q^k\int_0^\infty d\omega\,\omega\,\sigma(\omega^2-c^2q^2).$$

The two orderings add because $S_{\rho j}$ is odd in $\mathbf q$. At fixed $\mathbf q$, $ds=2\omega\,d\omega$, so

$$\frac1\Omega\langle0|[\rho_{\mathbf q},j^k_{-\mathbf q}]|0\rangle=q^kS,\qquad S=\int_0^\infty ds\,\sigma(s).\tag{8}$$

When the integral converges, $S$ does not depend on $\mathbf q$, and a result linear in $\mathbf q$ is a first derivative of a delta function:

$$\langle0|[\rho(\mathbf x),j^k(\mathbf y)]|0\rangle=-iS\,\frac{\partial}{\partial x^k}\delta(\mathbf x-\mathbf y).\tag{9}$$

To check the sign, multiply (9) by $e^{-i\mathbf q\cdot\mathbf x}e^{i\mathbf q\cdot\mathbf y}$ and integrate. By parts, $\int e^{-i\mathbf q\cdot\mathbf x}\partial_k\delta(\mathbf x-\mathbf y)\,d^dx=iq^ke^{-i\mathbf q\cdot\mathbf y}$, and $-iS\cdot iq^k\,\Omega=q^kS\,\Omega$, which is (8). Smearing (9) with $f(\mathbf x)\,\partial_kf(\mathbf y)$ gives $\langle[Q_f,J_f]\rangle=-iS\int(-\partial_kf)(\partial_kf)=iS\int|\nabla f|^2$, so (3) becomes

$$S\int|\nabla f|^2\,d^dx=2\sum_nE_n|\langle n|Q_f|0\rangle|^2 .\tag{10}$$

The right side of (9) is the Schwinger term. Positivity alone gives $S\ge0$. The strict statement is that $S>0$ unless the current annihilates the vacuum. For $\langle[\rho,\rho]\rangle$ and $\langle[j^k,j^l]\rangle$ the functions in (7) are even in $\mathbf q$, the two orderings cancel, and the vacuum expectation values vanish.

**Q.** Equation (10) looks like the f-sum rule. For nonrelativistic electrons the canonical rules reproduce that sum rule without any trouble. Why not here?

**A.** It is the f-sum rule of the vacuum, and the comparison shows the scope of the canonical zero. The nonrelativistic current is $\mathbf j=(\psi^\dagger\nabla\psi-\nabla\psi^\dagger\,\psi)/2mi$. With $[Q_f,\psi^\dagger]=f\psi^\dagger$ and $[Q_f,\psi]=-f\psi$,

$$[Q_f,\mathbf j]=\frac1{2mi}\left[f\psi^\dagger\nabla\psi-\psi^\dagger\nabla(f\psi)-\nabla(f\psi^\dagger)\psi+f\,\nabla\psi^\dagger\,\psi\right]=\frac{-2\,\psi^\dagger\psi\,\nabla f}{2mi}=\frac im\,\rho\,\nabla f .$$

In a uniform state of density $n$ this gives $-i\langle[Q_f,J_f]\rangle=(n/m)\int|\nabla f|^2$, so $S=n/m$, with the sign of (9). The derivative in the current supplies the gradient of $f$. The canonical zero arises only for a current such as $c\psi^\dagger\boldsymbol\alpha\psi$, built from fields at one point with no derivative.

**Q.** What is $\sigma$ for the Dirac field? I suspect that your integral (8) diverges in three dimensions.

**A.** It does. Since $\sigma$ depends on $s$ alone, it can be read off at $\mathbf q=0$, where (7) gives $S_{j^xj^x}=s\sigma$ with $s=\omega^2$. The pair amplitude is $u^\dagger c\alpha^xw$ at equal momenta and the pair energy is $2E$. From $\{\alpha^x,h\}=2ck_x$ follows $\alpha^xh\alpha^x=2ck_x\alpha^x-h$. With ${\rm Tr}\,h\alpha^x=Nck_x$ and ${\rm Tr}\,h^2=NE^2$,

$${\rm Tr}[P_+\alpha^xP_-\alpha^x]=\tfrac14{\rm Tr}\left[\left(1+\frac hE\right)\left(1-\frac{2ck_x\alpha^x-h}{E}\right)\right]=\tfrac14\left[N-\frac{2Nc^2k_x^2}{E^2}+N\right]=g\left(1-\frac{c^2k_x^2}{E^2}\right).\tag{11}$$

Let $\beta=ck/E$. On the shell $s=4E^2$ this is $\beta=\sqrt{1-4M^2/s}$. The delta function $\delta(\omega-2E)$ contributes $dk/d\omega=E/2c^2k$, because $dE/dk=c^2k/E$.

For $d=3$, $g=2$ and the angular mean of $k_x^2$ is $k^2/3$:

$$s\sigma=c^2\cdot2\left(1-\frac{\beta^2}3\right)\frac{4\pi k^2}{(2\pi)^3}\,\frac{E}{2c^2k}=\left(1-\frac{\beta^2}3\right)\frac{kE}{2\pi^2}.$$

Put $k=\beta E/c$ and $E^2=s/4$, so that $kE=\beta s/4c$:

$$\sigma(s)=\frac{\beta(3-\beta^2)}{24\pi^2c}\quad(s>4M^2),\qquad\sigma\to\sigma_\infty=\frac1{12\pi^2c}\quad(s\to\infty).\tag{12}$$

The integral up to $s=\Lambda^2$ is elementary. From $\beta^2=1-4M^2/s$ we get $2\beta\,d\beta/ds=4M^2/s^2=(1-\beta^2)/s$, hence

$$\frac{d}{ds}(s\beta^3)=\beta^3+3s\beta^2\frac{1-\beta^2}{2\beta s}=\frac{\beta(3-\beta^2)}2 .$$

Since $s\beta^3$ vanishes at threshold,

$$S(\Lambda)=\int_{4M^2}^{\Lambda^2}\sigma\,ds=\sigma_\infty\Lambda^2\beta_\Lambda^3=\frac{cK^2\beta_K}{3\pi^2}.\tag{13}$$

The last form uses $\Lambda=2E_K$, where $K$ is the momentum of each particle in the pair's rest frame: $\Lambda^2\beta^2=4c^2K^2$, and $4c^2K^2\beta/12\pi^2c=cK^2\beta/3\pi^2$. So $S$ grows as $\Lambda^2$.

For $d=1$, $g=1$, and (11) is $1-\beta^2=M^2/E^2$. There are two roots $\pm k$:

$$s\sigma=c^2\frac{M^2}{E^2}\cdot\frac{2}{2\pi}\cdot\frac{E}{2c^2k}=\frac{M^2}{2\pi Ek}=\frac{2cM^2}{\pi\beta s},\qquad\sigma=\frac{2cM^2}{\pi s^2\beta}.$$

Change variable to $\beta$: $s=4M^2/(1-\beta^2)$ and $ds=8M^2\beta\,d\beta/(1-\beta^2)^2$, while $s^2=16M^4/(1-\beta^2)^2$. Then

$$\sigma\,ds=\frac{2cM^2}{\pi\beta}\cdot\frac{8M^2\beta\,d\beta}{16M^4}=\frac c\pi\,d\beta,\qquad S(\Lambda)=\frac{c\beta_\Lambda}\pi,\qquad S=\frac c\pi .\tag{14}$$

In one dimension the term is finite and independent of the mass. As $M\to0$, $\beta_\Lambda\to1$ for every fixed $\Lambda>0$, so the whole weight collapses to $\sigma=(c/\pi)\delta(s)$ and $S$ is unchanged. Here a finite number stands against the canonical zero, with no divergence to blur the comparison. $S$ has the dimension energy $\times$ length$^{2-d}$ once $\hbar=1$. For the electron field in one dimension, $S=\hbar c/\pi=1973.27/\pi=628.11$ eV Å.

Positivity and continuity exclude a vanishing charge–current commutator unless the current annihilates the vacuum, and for the free Dirac field the coefficient $S$ is $c/\pi$ in $d=1$ but diverges in $d=3$. It remains to give the divergent case a meaning and to find where the canonical calculation breaks.
